# Second- and third-order Stark shifts of hydrogen in parabolic coordinates: a program that tests the result

```python
"""Stark shift of hydrogen, H = p^2/2 - 1/r + F z (Hartree atomic units).
The nucleus is fixed and fine structure is left out, so the shifts printed in
cm^-1 belong to this model and differ from those of real hydrogen in the
digits shown.
Result under test, for parabolic quantum numbers n1, n2, m with
n = n1 + n2 + |m| + 1 and k = n1 - n2:
  E = -1/(2n^2) + (3/2) n k F - (n^4/16)(17n^2 - 3k^2 - 9m^2 + 19) F^2
      + (3/32) n^7 k (23n^2 - k^2 + 11m^2 + 39) F^3 + O(F^4).
Separated problem: (T + g x^2) f = lambda f, T = -d/dx x d/dx + x/4 + m^2/(4x),
kappa = p + (|m|+1)/2 is the eigenvalue of T with p nodes, E = -1/(2 nu^2),
g = F nu^3/4 and nu = lambda(g; n1) + lambda(-g; n2).
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.special import eval_genlaguerre, gammaln


def stark_coefficients(n, k, m):
    first = 3 * n * k / 2
    second = -n**4 * (17 * n**2 - 3 * k**2 - 9 * m**2 + 19) / 16
    third = 3 * n**7 * k * (23 * n**2 - k**2 + 11 * m**2 + 39) / 32
    return first, second, third


def lambda_coefficients(kappa, m):
    first = 6 * kappa**2 + (1 - m**2) / 2
    second = -kappa * (68 * kappa**2 + 19 - 9 * m**2)
    third = (1500 * kappa**4 + (918 - 258 * m**2) * kappa**2
             + (131 - 142 * m**2 + 11 * m**4) / 4)
    return first, second, third


def taylor(branches, radius, points=32):
    """Taylor coefficients 0..3 of eigenvalue branches by Cauchy's integral."""
    phases = np.exp(2j * np.pi * np.arange(points) / points)
    values = np.array([branches(radius * ph) for ph in phases])
    return [np.mean(values * phases[:, None]**(-q), axis=0).real / radius**q
            for q in range(4)]


def laguerre_and_slope(j, a, x):
    value = eval_genlaguerre(j, a, x)
    slope = -eval_genlaguerre(j - 1, a + 1, x) if j > 0 else np.zeros_like(x)
    return value, slope


nodes, weights = np.polynomial.laguerre.laggauss(40)

# --- Separation in parabolic coordinates, checked in Cartesian coordinates ---
X, Y, Z, s = sp.symbols("X Y Z s", real=True)
R = sp.sqrt(X**2 + Y**2 + Z**2)
energy, field, beta = sp.Rational(-3, 10), sp.Rational(1, 7), sp.Rational(2, 5)
u = sp.exp(-2 * s / 5) * (1 + 3 * s / 10)
w = sp.exp(-7 * s / 10) * (1 - s**2 / 5)
psi = (X + sp.I * Y)**2 * u.subs(s, R + Z) * w.subs(s, R - Z)
h_psi = (-sum(sp.diff(psi, c, 2) for c in (X, Y, Z)) / 2
         + (-1 / R + field * Z - energy) * psi)
point = {X: sp.Rational(3, 5), Y: sp.Rational(-4, 5), Z: sp.Rational(1, 2)}
left = complex(sp.N(h_psi.subs(point)))


def separated(f, force, b):
    return (sp.diff(s * sp.diff(f, s), s)
            + (energy * s / 2 - 1 / s - force * s**2 / 4 + b) * f)


xi, eta = (R + Z).subs(point), (R - Z).subs(point)
f1, f2 = s * u, s * w                       # m = 2
bracket = (separated(f1, field, beta).subs(s, xi) * f2.subs(s, eta)
           + f1.subs(s, xi) * separated(f2, -field, 1 - beta).subs(s, eta))
phase = ((X + sp.I * Y)**2).subs(point) / (xi * eta)
right = complex(sp.N(-2 / (xi + eta) * bracket * phase))
assert abs(left) > 1e-3 and abs(left - right) < 1e-12


# --- One-dimensional problem: matrix elements and perturbation coefficients ---
def quadrature_matrices(size, m):
    """Overlap, T, x and x^2 in normalized Laguerre functions, by quadrature."""
    f, d = [], []
    for p in range(size):
        norm = np.exp(0.5 * (gammaln(p + 1) - gammaln(p + m + 1)))
        value, slope = laguerre_and_slope(p, m, nodes)
        f.append(norm * nodes**(m / 2) * value)
        d.append(norm * nodes**(m / 2)
                 * (m * value / (2 * nodes) + slope - value / 2))
    f, d = np.array(f), np.array(d)
    overlap = (f * weights) @ f.T
    t = ((d * weights * nodes) @ d.T
         + (f * weights * (nodes / 4 + m**2 / (4 * nodes))) @ f.T)
    return (overlap, t, (f * weights * nodes) @ f.T,
            (f * weights * nodes**2) @ f.T)


def tridiagonal_x(size, m):
    kap = np.arange(size) + (m + 1) / 2
    off = -np.sqrt((kap[:-1] + 0.5)**2 - m**2 / 4)
    return np.diag(2 * kap) + np.diag(off, 1) + np.diag(off, -1)


worst_lambda = 0.0
lambda_sample = None
for m in range(4):
    for p in range(5):
        size = p + 7
        overlap, t, x1, x2 = quadrature_matrices(size, m)
        kap = np.arange(size) + (m + 1) / 2
        assert np.allclose(overlap, np.eye(size), atol=1e-10)
        assert np.allclose(t, np.diag(kap), atol=1e-10)
        assert np.allclose(x1, tridiagonal_x(size, m), atol=1e-9)
        big = tridiagonal_x(size + 2, m)
        assert np.allclose(x2, (big @ big)[:size, :size], atol=1e-8)

        def branch(g):
            ev = np.linalg.eigvals(t + g * x2)
            return [ev[np.argmin(abs(ev - kap[p]))]]

        found = taylor(branch, 1e-3 / (kap[p] + 0.5)**2)
        wanted = lambda_coefficients(kap[p], m)
        for q in range(3):
            dev = abs(found[q + 1][0] / wanted[q] - 1)
            worst_lambda = max(worst_lambda, dev)
        if (p, m) == (0, 0):
            lambda_sample = [found[q][0] for q in (1, 2, 3)]
assert worst_lambda < 1e-5

# --- Inversion of nu = n + A y + B y^2 + C y^3, y = F nu^3, by iteration ---
n_, k_, m_, F_, A_, B_, C_ = sp.symbols("n k m F A B C")
nu = n_
for _ in range(3):
    y = F_ * nu**3
    raw = sp.Poly(sp.expand(n_ + A_ * y + B_ * y**2 + C_ * y**3), F_)
    nu = sum(raw.coeff_monomial(F_**q) * F_**q for q in range(4))
t_ = sp.expand((nu - n_) / n_)
series = sp.expand(-(1 - 2 * t_ + 3 * t_**2 - 4 * t_**3) / (2 * n_**2))
iterated = [series.coeff(F_, q) for q in (1, 2, 3)]
lagrange = [A_, n_**3 * B_ + sp.Rational(3, 2) * n_**2 * A_**2,
            n_**6 * C_ + 6 * n_**5 * A_ * B_ + 5 * n_**4 * A_**3]
assert all(sp.expand(a - b) == 0 for a, b in zip(iterated, lagrange))
lam_1 = lambda_coefficients((n_ + k_) / 2, m_)
lam_2 = lambda_coefficients((n_ - k_) / 2, m_)
abc = [sp.expand((lam_1[q] - (-1)**q * lam_2[q]) / 4**(q + 1)) for q in range(3)]
abc_short = [3 * n_ * k_ / 2,
             -n_ * (17 * n_**2 + 51 * k_**2 + 19 - 9 * m_**2) / 16,
             n_ * k_ * (750 * n_**2 + 750 * k_**2 + 918 - 258 * m_**2) / 64]
assert all(sp.expand(a - b) == 0 for a, b in zip(abc, abc_short))
inserted = [e.subs(dict(zip((A_, B_, C_), abc))) for e in iterated]
assert all(sp.expand(a - b) == 0
           for a, b in zip(inserted, stark_coefficients(n_, k_, m_)))


# --- Three-dimensional calculation in spherical coordinates ---
def spherical_matrices(n, m):
    """H at zero field and z in functions r^l exp(-r/n) L_j(2r/n) Y_lm."""
    labels = [(j, l) for l in range(m, n + 6) for j in range(n + 6 - l)]
    f, d = [], []
    for j, l in labels:
        norm = np.exp(0.5 * (gammaln(j + 1) - gammaln(j + 2 * l + 3)
                             + np.log(2 / n)))
        value, slope = laguerre_and_slope(j, 2 * l + 2, nodes)
        f.append(norm * nodes**(l + 1) * value)
        d.append(norm * ((l + 1) * nodes**l * value
                         + nodes**(l + 1) * (slope - value / 2)))
    f, d = np.array(f), np.array(d)
    l = np.array([lab[1] for lab in labels])
    same = l[:, None] == l[None, :]
    overlap = n / 2 * (f * weights) @ f.T * same
    assert np.allclose(overlap, np.eye(len(l)), atol=1e-10)
    h0 = ((d * weights) @ d.T / n
          + (l * (l + 1))[:, None] * ((f * weights / nodes**2) @ f.T) / n
          - (f * weights / nodes) @ f.T) * same
    upper = np.maximum(l[:, None], l[None, :]).astype(float)
    adjacent = abs(l[:, None] - l[None, :]) == 1
    cosine = np.where(adjacent,
                      np.sqrt(abs(upper**2 - m**2) / abs(4 * upper**2 - 1)), 0)
    z = (n / 2)**2 * ((f * weights * nodes) @ f.T) * cosine
    return (h0 + h0.T) / 2, (z + z.T) / 2


worst_3d = np.zeros(3)
state_count = 0
table = {}
for n in range(1, 6):
    for m in range(n):
        h0, z = spherical_matrices(n, m)
        e0 = -0.5 / n**2

        def manifold(f):
            ev = np.linalg.eigvals(h0 + f * z)
            ev = ev[np.argsort(abs(ev - e0))[:n - m]]
            return ev[np.argsort(((ev - e0) / f).real)]

        found = taylor(manifold, 0.02 / n**4)
        assert np.allclose(found[0], e0, atol=1e-11)
        for i, k in enumerate(range(-(n - m - 1), n - m, 2)):
            wanted = stark_coefficients(n, k, m)
            got = [found[q][i] for q in (1, 2, 3)]
            scaled = [abs(got[q] - wanted[q]) / n**(4 * q + 2)
                      for q in range(3)]
            worst_3d = np.maximum(worst_3d, scaled)
            table[n, k, m] = got
            state_count += 1
assert worst_3d[0] < 1e-8 and worst_3d[1] < 1e-6 and worst_3d[2] < 1e-5

# --- Signs of the two terms for all states up to n = 30 ---
for n in range(1, 31):
    for m in range(n):
        for k in range(-(n - m - 1), n - m, 2):
            _, second, third = stark_coefficients(n, k, m)
            assert second < 0 and np.sign(third) == np.sign(k)


# --- Worked example: quasi-bound levels without expansion in the field ---
def quasi_bound_energy(n1, n2, m, f, size=45):
    big = tridiagonal_x(size + 2, m)
    x2 = (big @ big)[:size, :size]
    t = np.diag(np.arange(size) + (m + 1) / 2)
    nu = float(n1 + n2 + m + 1)
    for _ in range(60):
        g = f * nu**3 / 4
        old = nu
        nu = (np.linalg.eigvalsh(t + g * x2)[n1]
              + np.linalg.eigvalsh(t - g * x2)[n2])
    assert abs(nu - old) < 1e-11
    return -0.5 / nu**2, nu


F = 2e-6
field_unit = physical_constants["atomic unit of electric field"][0]
to_cm = physical_constants["hartree-inverse meter relationship"][0] / 100

print("Checks")
print(f"lambda coefficients, worst relative error: {worst_lambda:.1e}")
print("lambda1,2,3 for p=0, m=0 (numerical): "
      + ", ".join(f"{v:.4f}" for v in lambda_sample))
print(f"states compared in the 3D calculation: {state_count}")
print("worst 3D error of E1/n^2, E2/n^6, E3/n^10 (a.u.): "
      + ", ".join(f"{v:.1e}" for v in worst_3d))
print("3D numerical against formula, E2 and E3 (a.u.)")
for key in [(1, 0, 0), (2, 1, 0), (2, 0, 1), (3, 2, 0), (4, 1, 2), (5, -2, 2)]:
    got, wanted = table[key], stark_coefficients(*key)
    print(f"n,k,m={key}: E2 {got[1]:.4f} | {wanted[1]:.4f}")
    print(f"   E3 {got[2] + 0.0:.2f} | {wanted[2]:.2f}")
print(f"polarizability of n=1 from 3D: {-2 * table[1, 0, 0][1]:.6f} a.u.")

print("Example: n = 10")
print(f"field F = {F:.1e} a.u. = {F * field_unit:.4e} V/m")
print(f"zero-field energy = {-0.5 / 10**2:.6f} hartree")
for n1, n2, m in [(9, 0, 0), (0, 9, 0), (0, 0, 9)]:
    n, k = n1 + n2 + m + 1, n1 - n2
    coeff = stark_coefficients(n, k, m)
    terms = [coeff[q] * F**(q + 1) for q in range(3)]
    exact, nu = quasi_bound_energy(n1, n2, m, F)
    check, _ = quasi_bound_energy(n1, n2, m, F, size=35)
    assert abs(exact - check) < 1e-14
    reach = np.linalg.eigvalsh(tridiagonal_x(45, m))[-1]
    edge = 1 / (F * nu**3)                  # where x/4 = g x^2
    assert reach < 0.5 * edge
    shift = exact + 0.5 / n**2
    remainder = shift - sum(terms)
    half, _ = quasi_bound_energy(n1, n2, m, F / 2)
    half_rest = (half + 0.5 / n**2
                 - sum(coeff[q] * (F / 2)**(q + 1) for q in range(3)))
    power = np.log2(remainder / half_rest)
    assert abs(power - 4) < 0.2
    print(f"state n1,n2,m = {n1},{n2},{m}; k = {k}")
    print(f"  E1, E2, E3 = {coeff[0]:.1f}, {coeff[1]:.1f}, {coeff[2]:.6e} a.u.")
    print(f"  terms 1,2,3 = {terms[0]:.6e}, {terms[1]:.6e}, "
          f"{terms[2]:.6e} hartree")
    print(f"  sum of terms = {sum(terms):.6e} hartree = "
          f"{sum(terms) * to_cm:.5f} cm^-1")
    print(f"  unexpanded shift = {shift:.6e} hartree = "
          f"{shift * to_cm:.5f} cm^-1")
    print(f"  remainder = {remainder:.3e} hartree, falls as F^{power:.3f}")
    print(f"  basis reach x = {reach:.1f}, barrier edge x = {edge:.1f}")

kap1, kap2 = 9.5, 0.5
for name, kap in (("kappa1", kap1), ("kappa2", kap2)):
    lam = lambda_coefficients(kap, 0)
    print(f"{name} = {kap}: lambda1,2,3 = {lam[0]:.1f}, {lam[1]:.1f}, {lam[2]:.1f}")
values = [float(e.subs({n_: 10, k_: 9, m_: 0})) for e in abc]
print("A, B, C for n=10, k=9, m=0: "
      + ", ".join(f"{v:.4f}" for v in values))
print("all tests passed")
```

It prints:

```
Checks
lambda coefficients, worst relative error: 6.9e-08
lambda1,2,3 for p=0, m=0 (numerical): 2.0000, -18.0000, 356.0000
states compared in the 3D calculation: 35
worst 3D error of E1/n^2, E2/n^6, E3/n^10 (a.u.): 1.0e-13, 1.2e-12, 4.4e-11
3D numerical against formula, E2 and E3 (a.u.)
n,k,m=(1, 0, 0): E2 -2.2500 | -2.2500
   E3 -0.00 | 0.00
n,k,m=(2, 1, 0): E2 -84.0000 | -84.0000
   E3 1560.00 | 1560.00
n,k,m=(2, 0, 1): E2 -78.0000 | -78.0000
   E3 0.00 | 0.00
n,k,m=(3, 2, 0): E2 -810.0000 | -810.0000
   E3 99235.13 | 99235.12
n,k,m=(4, 1, 2): E2 -4032.0000 | -4032.0000
   E3 691200.00 | 691200.00
n,k,m=(5, -2, 2): E2 -15468.7500 | -15468.7500
   E3 -9580078.12 | -9580078.12
polarizability of n=1 from 3D: 4.500000 a.u.
Example: n = 10
field F = 2.0e-06 a.u. = 1.0284e+06 V/m
zero-field energy = -0.005000 hartree
state n1,n2,m = 9,0,0; k = 9
  E1, E2, E3 = 135.0, -922500.0, 1.905188e+10 a.u.
  terms 1,2,3 = 2.700000e-04, -3.690000e-06, 1.524150e-07 hartree
  sum of terms = 2.664624e-04 hartree = 58.48174 cm^-1
  unexpanded shift = 2.664517e-04 hartree = 58.47938 cm^-1
  remainder = -1.075e-08 hartree, falls as F^3.945
  basis reach x = 161.5, barrier edge x = 460.6
state n1,n2,m = 0,9,0; k = -9
  E1, E2, E3 = -135.0, -922500.0, -1.905188e+10 a.u.
  terms 1,2,3 = -2.700000e-04, -3.690000e-06, -1.524150e-07 hartree
  sum of terms = -2.738424e-04 hartree = -60.10146 cm^-1
  unexpanded shift = -2.738551e-04 hartree = -60.10425 cm^-1
  remainder = -1.272e-08 hartree, falls as F^4.066
  basis reach x = 161.5, barrier edge x = 541.6
state n1,n2,m = 0,0,9; k = 0
  E1, E2, E3 = 0.0, -618750.0, 0.000000e+00 a.u.
  terms 1,2,3 = 0.000000e+00, -2.475000e-06, 0.000000e+00 hartree
  sum of terms = -2.475000e-06 hartree = -0.54320 cm^-1
  unexpanded shift = -2.479167e-06 hartree = -0.54411 cm^-1
  remainder = -4.167e-09 hartree, falls as F^4.005
  basis reach x = 178.4, barrier edge x = 500.4
kappa1 = 9.5: lambda1,2,3 = 542.0, -58482.0, 12300476.0
kappa2 = 0.5: lambda1,2,3 = 2.0, -18.0, 356.0
A, B, C for n=10, k=9, m=0: 135.0000, -3656.2500, 192189.3750
all tests passed
```
